# From the Kadanoff-Baym equations to the golden-rule Boltzmann equation: a numerical check

```python
# Result under test (hbar = m = 1 in formulas): Kadanoff-Baym -> Boltzmann.
# g<,g>,s<,s> are positive correlation functions and self-energies, Gam = s< + s>,
# M = w - eps - ReSigma, Z = 1/dM/dw, E solves M = 0, F(M) = Re (M+i0)^-2,
# {A,B} = A_w B_T - A_T B_w - A_p B_R + A_R B_p.
# Gradient equation {M,g<} + {ReG,s<} = s< g> - s> g<; ansatz g< = 2 pi delta(M) f + s< F gives
# f_T + E_p f_R - E_R f_p = Z[s<(1-f) - s> f]; second Born gives the golden rule with
# weight W = 2 v13^2 - v13 v14 for unpolarized spin-1/2 fermions.
import numpy as np, sympy as sp, scipy.sparse as sps
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit
from scipy.stats import qmc
pi = np.pi
rng = np.random.default_rng(3)
def gl(n, a, b):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5*(a+b)+0.5*(b-a)*x, 0.5*(b-a)*w

# ---- operator algebra of KB equation minus its adjoint
def herm():
    a = rng.normal(size=(5, 5))+1j*rng.normal(size=(5, 5))
    return a+a.conj().T
Gl, Gg, Sl, Sg, RG, RS = 1j*herm(), -1j*herm(), 1j*herm(), -1j*herm(), herm(), herm()
GR, SR = RG+0.5*(Gg-Gl), RS+0.5*(Sg-Sl)
lhs = SR@Gl+Sl@GR.conj().T-GR@Sl-Gl@SR.conj().T
rhs = (RS@Gl-Gl@RS)+(Sl@RG-RG@Sl)+0.5*(Sg@Gl+Gl@Sg)-0.5*(Sl@Gg+Gg@Sl)
assert abs(lhs-rhs).max() < 1e-11

# ---- Wigner transforms of kernel products on a grid; eps = slowness of the centre dependence
h = 0.2; x = h*np.arange(-150, 151); c = 150
Xc, r = 0.5*(x[:, None]+x[None, :]), x[:, None]-x[None, :]
compA = [(1.0, 0.5, 0.3, 1.0, 0.4), (0.0, 0.6, 0.9, 1.3, -0.8)]
compB = [(0.8, 0.4, -0.6, 1.1, -0.3)]
def kern(comp, eps, s):
    return sum((a+b*np.sin(eps*Xc+ph))*np.exp(-r**2/(2*w*w)+1j*s*k0*r)/(w*np.sqrt(2*pi))
               for a, b, ph, w, k0 in comp)
def symb(comp, eps, k):
    v = dR = dk = 0
    for a, b, ph, w, k0 in comp:
        g = np.exp(-0.5*w*w*(k-k0)**2)
        v = v+(a+b*np.sin(ph))*g; dR = dR+eps*b*np.cos(ph)*g
        dk = dk-(a+b*np.sin(ph))*w*w*(k-k0)*g
    return v, dR, dk
ks = np.array([-1.0, -0.2, 0.5, 1.2])
def wig(vals, m, s):
    return 2*h*np.exp(-2j*s*h*np.outer(ks, m))@vals
mm = np.arange(-150, 151)
for s, name in ((1, 'space'), (-1, 'time')):
    e1, ec, ew = [], [], []
    for eps in (0.08, 0.04):
        A, B = kern(compA, eps, s), kern(compB, eps, s)
        a, aR, ak = symb(compA, eps, ks); b, bR, bk = symb(compB, eps, ks)
        br = s*(aR*bk-ak*bR)
        AB, BA = wig((h*A@B)[c+mm, c-mm], mm, s), wig((h*B@A)[c+mm, c-mm], mm, s)
        e1.append(abs(AB-a*b-0.5j*br).max()); ec.append(abs(AB-BA-1j*br).max())
        ew.append(abs(AB-a*b+0.5j*br).max())
    print(f"Moyal {name}: error ratios on halving gradient: product {e1[0]/e1[1]:.3f}, "
          f"commutator {ec[0]/ec[1]:.3f}, wrong sign {ew[0]/ew[1]:.3f}")
    assert 3.5 < e1[0]/e1[1] < 4.5 and 7 < ec[0]/ec[1] < 9 and ew[0]/ew[1] < 2.5
z = 0.5+1j; er = []
for eps in (0.04, 0.02):
    G = np.linalg.inv(z*np.eye(301)-h*kern(compA, eps, 1))-np.eye(301)/z
    er.append(abs(1/z+wig(G[c+mm, c-mm]/h, mm, 1)-1/(z-symb(compA, eps, ks)[0])).max())
print(f"resolvent symbol vs 1/M: error ratio {er[0]/er[1]:.3f}")
assert 3.5 < er[0]/er[1] < 4.5

# ---- second Born diagrams in real space vs local momentum integral with W
V = np.exp(-r**2/(2*0.64))/(0.8*np.sqrt(2*pi)); vq = lambda q: np.exp(-0.32*q*q)
pg = 0.08*np.arange(-150, 151); p3, p4 = pg[:, None], pg[None, :]
loc = np.array([(0.08/(2*pi))**2*np.sum((2*vq(k-p3)**2-vq(k-p3)*vq(k-p4))*symb(compA, 0, p3)[0]
               * symb(compA, 0, p4)[0]*symb(compB, 0, p3+p4-k)[0]) for k in ks])
ms = np.arange(-40, 41); eb = []
for eps in (0.0, 0.08, 0.04):
    g, gh = kern(compA, eps, 1), kern(compB, eps, 1)
    direct = (2*h*h*g*(V@(g*gh.T)@V))[c+ms, c-ms]
    exch = np.array([h*h*(g[c+m]*V[c-m])@gh@(V[c+m]*g[:, c-m]) for m in ms])
    eb.append(abs(wig(direct-exch, ms, 1)-loc).max())
print(f"second Born locality: uniform error {eb[0]:.1e}, error ratio {eb[1]/eb[2]:.3f}")
assert eb[0] < 1e-9 and 3.5 < eb[1]/eb[2] < 4.5

# ---- symbolic brackets: spectral consistency and cancellation of the backflow term
w_, T_, p_, R_, eta = sp.symbols('w T p R eta', real=True)
def pb(A, B):
    return (A.diff(w_)*B.diff(T_)-A.diff(T_)*B.diff(w_)-A.diff(p_)*B.diff(R_)+A.diff(R_)*B.diff(p_))
M, Ga, sl = [sp.Function(n)(w_, T_, p_, R_) for n in ('M', 'Ga', 'sl')]
zero = lambda e: sp.expand(sp.numer(sp.together(e))) == 0
D = M**2+Ga**2/4
assert zero(pb(M, Ga/D)+pb(M/D, Ga))
assert zero(pb(M, sl*(M**2-eta**2)/(M**2+eta**2)**2)+pb(M/(M**2+eta**2), sl))
assert not zero(pb(M/(M**2+eta**2), sl))

# ---- drift term: smeared-delta bracket integrated over w vs Liouville drift with root-found E
Me = w_-p_**2/2-0.3*sp.sin(R_-0.5*T_)-0.2*sp.tanh(w_)*(1+0.3*sp.cos(R_+p_+T_))
fe = 1/(1+sp.exp(p_**2+0.5*w_-sp.cos(R_)+0.3*T_))
et = 1e-3; args = (w_, T_, p_, R_)
brk = sp.lambdify(args, pb(Me, fe*sp.exp(-Me**2/(2*et**2))/(et*np.sqrt(2*pi))), 'numpy')
Mn, fn = sp.lambdify(args, Me, 'numpy'), sp.lambdify(args, fe, 'numpy')
En = lambda u: brentq(lambda w: Mn(w, *u), -5, 5, xtol=1e-14)
fon = lambda u: fn(En(u), *u)
u0 = np.array([0.4, 0.9, 0.7])
dd = lambda F, i: (F(u0+1e-4*np.eye(3)[i])-F(u0-1e-4*np.eye(3)[i]))/2e-4
drift = dd(fon, 0)+dd(En, 1)*dd(fon, 2)-dd(En, 2)*dd(fon, 1)
wg = En(u0)+np.linspace(-15*et, 15*et, 3001)
brint = brk(wg, *u0).sum()*(wg[1]-wg[0])
print(f"drift: bracket integral {brint:.6f}, Liouville form {drift:.6f} (dimensionless)")
assert abs(brint-drift) < 1e-4*abs(drift)

# ---- swept level on a chain (hopping 1 eV): exact evolution vs kinetic equation
kT, N, e_a, e_b = 0.5, 400, -0.6, 0.4
print(f"level model: hopping 1 eV, kT {kT} eV, level {e_a} -> {e_b} eV, sweep time 2/lam2 hbar/eV")
fb = lambda w: expit(-w/kT)
def finpart(sf, E, d=0.5):
    y, wt = gl(60, 0, d)
    return (np.sum(wt*(sf(E+y)+sf(E-y)-2*sf(E))/y**2)-2*sf(E)/d
            + quad(lambda w: sf(w)/(w-E)**2, -2, E-d, epsabs=1e-11)[0]
            + quad(lambda w: sf(w)/(w-E)**2, E+d, 2, epsabs=1e-11)[0])
efull, epole = [], []
for l2 in (0.04, 0.02, 0.01):
    tau = 2/l2; hop = np.ones(N); hop[0] = np.sqrt(l2)
    lev = lambda t: e_a+(e_b-e_a)*(t/tau)**3*(10-15*t/tau+6*(t/tau)**2)
    H0 = np.diag(hop, 1)+np.diag(hop, -1); H0[0, 0] = e_a
    ev, U = np.linalg.eigh(H0); rho = (U*fb(ev))@U.T
    def sch(t, y):
        o = np.zeros_like(y); o[:-1] = hop*y[1:]; o[1:] += hop*y[:-1]; o[0] += lev(t)*y[0]
        return -1j*o
    Z = 1/(1-l2/2); Gam = lambda w: l2*np.sqrt(4-w*w)
    sol = solve_ivp(lambda t, f: Z*Gam(Z*lev(t))*(fb(Z*lev(t))-f), (0, tau), [fb(Z*e_a)],
                    method='DOP853', rtol=1e-11, atol=1e-13, dense_output=True)
    a, b = [], []
    for t in (0, 0.5*tau, 0.75*tau, tau):
        y = np.zeros(N+1, complex); y[0] = 1
        if t > 0:
            y = solve_ivp(sch, (t, 0), y, method='DOP853', rtol=1e-9, atol=1e-11, t_eval=[0]).y[:, -1]
        nex = (y.conj()@rho@y).real; f = sol.sol(t)[0]
        nk = Z*f+Z*Z*finpart(lambda w: Gam(w)*fb(w), Z*lev(t))/(2*pi)
        a.append(abs(nk-nex)); b.append(abs(f-nex))
    efull.append(max(a)); epole.append(max(b))
    print(f"lam2 {l2} eV^2: end n exact {nex:.6f}, Zf+offpole {nk:.6f}, f {f:.6f}, bath {fb(Z*e_b):.6f}")
    print(f"   max error with off-pole {max(a):.2e}, with n=f {max(b):.2e}")
print(f"level model last ratios: {efull[1]/efull[2]:.2f} (off-pole), {epole[1]/epole[2]:.2f} (n=f)")
assert efull[1]/efull[2] > 3 and 1.6 < epole[1]/epole[2] < 2.5 and efull[2] < 0.3*epole[2]

# ---- exact Fock-space evolution on a 4-site ring vs second Born collision term
L = 4; ek = np.array([-1.0, 0.3, 1.1, -0.2]); fk = np.array([0.9, 0.2, 0.55, 0.35])
vk = np.array([1.0, 0.6, 0.3, 0.6]); tt = 2.0; lam = 0.01
def cop(j):
    o = sps.identity(1, format='csr')
    for i in range(2*L):
        o = sps.kron(o, np.diag([1., -1.]) if i < j else
                     (np.array([[0., 1.], [0., 0.]]) if i == j else np.eye(2)), format='csr')
    return o
cs = [cop(j) for j in range(2*L)]; occ = np.array([(o.T@o).diagonal() for o in cs])
Hi = sps.csr_matrix((256, 256))
for i in range(2*L):
    for j in range(2*L):
        for q in range(L):
            i2, j2 = 2*((i//2+q) % L)+i % 2, 2*((j//2-q) % L)+j % 2
            Hi = Hi+vk[q]/(2*L)*(cs[i2].T@cs[j2].T@cs[j]@cs[i])
fo = np.repeat(fk, 2)[:, None]; rho0 = np.prod(occ*fo+(1-occ)*(1-fo), axis=0)
def dn(l):
    e, U = np.linalg.eigh(np.diag(np.repeat(ek, 2)@occ)+l*Hi.toarray())
    return (occ@(abs((U*np.exp(-1j*e*tt))@U.T)**2@rho0-rho0))[::2]
dex = (dn(lam)+dn(-lam))/(2*lam**2)
i1, i2, i3 = np.meshgrid(*[np.arange(L)]*3, indexing='ij'); i4 = (i1+i2-i3) % L
stat = fk[i3]*fk[i4]*(1-fk[i1])*(1-fk[i2])-fk[i1]*fk[i2]*(1-fk[i3])*(1-fk[i4])
ker = stat*tt**2*np.sinc((ek[i1]+ek[i2]-ek[i3]-ek[i4])*tt/(2*pi))**2/L**2
v13, v14 = vk[(i1-i3) % L], vk[(i1-i4) % L]
dsb, ddir = ((2*v13**2-v13*v14)*ker).sum((1, 2)), (2*v13**2*ker).sum((1, 2))
print("ring dn/lam^2 exact      ", np.round(dex, 6))
print("ring dn/lam^2 second Born", np.round(dsb, 6))
print("ring dn/lam^2 direct only", np.round(ddir, 6))
assert abs(dex-dsb).max() < 1e-3*abs(dex).max() and abs(dex-ddir).max() > 0.05*abs(dex).max()
dl = np.linspace(-12, 12, 4801)
slope = lambda t: np.sum(np.exp(-(dl-0.5)**2/2)*2*t*np.sinc(dl*t/pi))*0.005/(2*pi*np.exp(-0.125))
print(f"memory kernel / golden rule at t*width = 1, 6: {slope(1):.6f}, {slope(6):.6f}")
assert abs(slope(6)-1) < 1e-6 and abs(slope(1)-1) > 0.05

# ---- conservation, H-theorem, equilibrium on a momentum lattice with E = p^2
P = np.array([(a, b) for a in range(-3, 4) for b in range(-3, 4)]); E = (P**2).sum(1)
j1, j2, j3 = [a.ravel() for a in np.meshgrid(*[np.arange(49)]*3, indexing='ij')]
P4 = P[j1]+P[j2]-P[j3]
ok = (abs(P4).max(1) <= 3) & ((P4**2).sum(1) == E[j1]+E[j2]-E[j3])
j1, j2, j3, P4 = j1[ok], j2[ok], j3[ok], P4[ok]; j4 = 7*(P4[:, 0]+3)+P4[:, 1]+3
y3, y4 = 1/(((P[j1]-P[j3])**2).sum(1)+2), 1/(((P[j1]-P4)**2).sum(1)+2)
coll = lambda f: np.bincount(j1, (2*y3**2-y3*y4)*(f[j3]*f[j4]*(1-f[j1])*(1-f[j2])
                                                 - f[j1]*f[j2]*(1-f[j3])*(1-f[j4])), 49)
for _ in range(20):
    f = rng.uniform(0.02, 0.98, 49); C = coll(f)
    assert abs(C).max() > 1e-2 and max(abs(C.sum()), abs(C@P).max(), abs(C@E)) < 1e-11
    assert C@np.log((1-f)/f) > 0
assert abs(coll(expit(-(E-P@np.array([0.7, -0.4])-4)/2.5))).max() < 1e-13

# ---- thermal phase space (xi^2 + pi^2 T^2)/2 and detailed balance, energies in units of T
xg = 0.1*np.arange(-450, 451); x1 = 1.7; x2, x3 = xg[:, None], xg[None, :]
out = 0.01*np.sum(expit(-x2)*expit(x3)*expit(x1+x2-x3))
inn = 0.01*np.sum(expit(x2)*expit(-x3)*expit(-(x1+x2-x3)))
print(f"thermal phase space at xi/T = {x1}: {out+inn:.6f}, law {(x1**2+pi**2)/2:.6f}")
assert abs(out+inn-(x1**2+pi**2)/2) < 1e-8 and abs(out/inn-np.exp(x1)) < 1e-8

# ---- worked example: Yukawa gas, atomic units inside
Ha = sc.physical_constants['Hartree energy in eV'][0]
a0 = sc.physical_constants['Bohr radius'][0]*1e10
hb = sc.hbar/sc.e*1e15
kFA, kapA, xieV = 1.0, 1.5, 1.0
K, kap = kFA*a0, kapA*a0; v = lambda q2: 4*pi/(q2+kap**2)
def rate(xi):
    p1 = np.sqrt(K*K+2*xi); d = ex = 0
    xe, we = gl(24, 0, 1)
    for om, wo in zip(*gl(40, 0, xi)):
        Kp, Km = np.sqrt(K*K+2*om), np.sqrt(K*K-2*om)
        for qa, qb in ((Kp-K, K-Km), (K-Km, K+Km), (K+Km, K+Kp)):
            q, wq = gl(40, qa, qb); pl = om/q-q/2
            lo = np.maximum(K*K/2-om, pl**2/2); wd = K*K/2-lo
            b2 = 2*(lo[:, None]+wd[:, None]*xe)-pl[:, None]**2
            a2 = (p1*p1-(om/q+q/2)**2)[:, None]
            vx = (4*pi/np.sqrt((a2+b2+kap**2)**2-4*a2*b2))@we
            d += wo*np.sum(wq*wd*2*v(q*q)**2); ex += wo*np.sum(wq*wd*v(q*q)*vx)
    return d/((2*pi)**3*p1), ex/((2*pi)**3*p1)
xi = xieV/Ha; p1 = np.sqrt(K*K+2*xi); gd, gx = rate(xi)
u = qmc.Sobol(d=5, seed=1).random_base2(20)
def unit(a, b):
    ct = 2*a-1; st = np.sqrt(1-ct*ct)
    return np.array([st*np.cos(2*pi*b), st*np.sin(2*pi*b), ct])
k3 = (K*K-2*xi)**1.5; q1 = np.array([0, 0, p1])[:, None]
q2 = np.cbrt(k3+(K**3-k3)*u[:, 0])*unit(u[:, 1], u[:, 2])
kr = 0.5*np.sqrt(((q1-q2)**2).sum(0)); nn = kr*unit(u[:, 3], u[:, 4])
q3, q4 = 0.5*(q1+q2)+nn, 0.5*(q1+q2)-nn
wt = (((q3**2).sum(0) > K*K) & ((q4**2).sum(0) > K*K))*kr/2*4*pi*(4*pi/3)*(K**3-k3)/(2*pi)**5
w3, w4 = v(((q1-q3)**2).sum(0)), v(((q1-q4)**2).sum(0))
md, mx = np.mean(wt*(w3**2+w4**2)), np.mean(wt*w3*w4)
# 1 percent: sampling noise of a discontinuous integrand with 2^20 points
assert abs(md/gd-1) < 1e-2 and abs(mx/gx-1) < 1e-2
Q = 2*K; S = np.sqrt(Q*Q+2*kap**2); pre = 1/(2*(2*pi)**3*K)
Cd = pre*32*pi**2*(Q/(2*kap**2*(Q*Q+kap**2))+np.arctan(Q/kap)/(2*kap**3))
Cx = pre*16*pi**2*np.arctan(Q*S/kap**2)/(kap**2*S)
xs = 0.01/Ha; sd, sx = rate(xs)
assert abs(sd/(Cd*xs*xs)-1) < 1e-2 and abs(sx/(Cx*xs*xs)-1) < 1e-2
G1 = (gd-gx)*Ha; Cc = (Cd-Cx)/Ha; kT3 = sc.k*300/sc.e; G3 = Cc*(pi*kT3)**2
print(f"gas: kF {kFA} 1/A, kappa {kapA} 1/A, xi {xieV} eV, density {kFA**3/(3*pi**2):.5f} 1/A^3")
print(f"E_F {K*K/2*Ha:.4f} eV, p1 {p1/a0:.4f} 1/A, v(0) {v(0)*Ha*a0**3:.3f} eV A^3")
print(f"Gamma direct {gd*Ha:.5f} eV, Sobol {md*Ha:.5f} eV")
print(f"Gamma exchange (subtracted) {gx*Ha:.5f} eV, Sobol {mx*Ha:.5f} eV")
print(f"Gamma total {G1:.5f} eV, exchange/direct {gx/gd:.4f}, Gamma/xi {G1/xieV:.4f}")
print(f"lifetime {hb/G1:.2f} fs, mean free path {p1/(gd-gx)*a0:.1f} A, p1*l {p1*p1/(gd-gx):.1f}")
print(f"C direct {Cd/Ha:.5f}, C exchange {Cx/Ha:.5f}, C {Cc:.5f} 1/eV")
print(f"Gamma/xi^2 at xi = 0.01 eV: {(sd-sx)/xs**2/Ha:.5f} 1/eV; law at xi = 1 eV: {Cc*xieV**2:.5f} eV")
print(f"300 K, xi = 0, law: kT {kT3:.5f} eV, Gamma {G3:.3e} eV, lifetime {hb/G3:.0f} fs, Gamma/kT {G3/kT3:.4f}")
print("done: every assertion held")
```

Output:

```
Moyal space: error ratios on halving gradient: product 3.999, commutator 7.996, wrong sign 2.000
Moyal time: error ratios on halving gradient: product 3.999, commutator 7.996, wrong sign 2.000
resolvent symbol vs 1/M: error ratio 4.003
second Born locality: uniform error 4.2e-17, error ratio 3.991
drift: bracket integral -0.086843, Liouville form -0.086843 (dimensionless)
level model: hopping 1 eV, kT 0.5 eV, level -0.6 -> 0.4 eV, sweep time 2/lam2 hbar/eV
lam2 0.04 eV^2: end n exact 0.399234, Zf+offpole 0.399432, f 0.390414, bath 0.306544
   max error with off-pole 7.83e-04, with n=f 8.95e-03
lam2 0.02 eV^2: end n exact 0.397038, Zf+offpole 0.397087, f 0.392650, bath 0.308300
   max error with off-pole 1.92e-04, with n=f 4.48e-03
lam2 0.01 eV^2: end n exact 0.395941, Zf+offpole 0.395953, f 0.393753, bath 0.309166
   max error with off-pole 4.77e-05, with n=f 2.24e-03
level model last ratios: 4.03 (off-pole), 2.00 (n=f)
ring dn/lam^2 exact       [-0.058385  0.060281 -0.044584  0.042688]
ring dn/lam^2 second Born [-0.058385  0.060282 -0.044584  0.042688]
ring dn/lam^2 direct only [-0.115929  0.121029 -0.090011  0.08491 ]
memory kernel / golden rule at t*width = 1, 6: 0.745767, 1.000000
thermal phase space at xi/T = 1.7: 6.379802, law 6.379802
gas: kF 1.0 1/A, kappa 1.5 1/A, xi 1.0 eV, density 0.03377 1/A^3
E_F 3.8100 eV, p1 1.1236 1/A, v(0) 80.423 eV A^3
Gamma direct 0.05074 eV, Sobol 0.05075 eV
Gamma exchange (subtracted) 0.02256 eV, Sobol 0.02255 eV
Gamma total 0.02818 eV, exchange/direct 0.4447, Gamma/xi 0.0282
lifetime 23.36 fs, mean free path 303.9 A, p1*l 341.4
C direct 0.06220, C exchange 0.02735, C 0.03486 1/eV
Gamma/xi^2 at xi = 0.01 eV: 0.03478 1/eV; law at xi = 1 eV: 0.03486 eV
300 K, xi = 0, law: kT 0.02585 eV, Gamma 2.299e-04 eV, lifetime 2863 fs, Gamma/kT 0.0089
done: every assertion held
```
